Screening of a planar coil: electron density and collision frequency from the surface field

1. At the statement of the result

A sheet of azimuthal current K J₁(qr), at a distance d from a uniform plasma that fills a half-space, produces on the plasma surface the field

E_θ = −iωμ₀K J₁(qr) exp(−qd)/(q + κ),   κ² = q² + iωμ₀σ,   Re κ > 0.   (1)

The cylindrical coordinates (r, θ, z) are right-handed, with z pointing from the coil into the plasma. The plasma occupies z > 0 and the sheet lies at z = −d. Fields are the real parts of peak amplitudes times exp(iωt). K is a current per unit length, J₁ the Bessel function of order one and q the radial wavenumber.

The premises are these. Sheet and plasma are radially unbounded. The region z < 0 contains no conductor besides the sheet, and the permeability is μ₀ everywhere. Displacement current is neglected, and the windings apply no electrostatic field. The plasma responds linearly and locally, j = σE, with one complex conductivity σ throughout.

2. At "J₁(qr)"

The current reverses at each zero of J₁, so the sheet represents concentric windings of alternating sense, whose width tends to π/q at large radius. We take closely spaced opposed windings described by the single component q = 100 m⁻¹. The first two reversals lie at r = 38.3 mm and 70.2 mm, and π/q = 31.4 mm.

An azimuthal field that does not depend on θ has no divergence, and the current it drives runs parallel to the surface, so no charge accumulates. The laws of Faraday and Ampère then combine to

∂²E_θ/∂r² + (1/r)∂E_θ/∂r − E_θ/r² + ∂²E_θ/∂z² = iωμ₀j_θ.

By Bessel's equation the three radial terms, acting on J₁(qr), give −q²J₁(qr). With E_θ = F(z)J₁(qr) there remains F″ = q²F in the insulating regions and F″ = κ²F in the plasma. The term q² in κ² is thus the radial variation of the field, and it is present with or without plasma.

3. At the denominator "q + κ"

Faraday's law gives H_r = (∂E_θ/∂z)/(iωμ₀). Hence F and F′ are continuous at the plasma surface, while at the sheet F is continuous and F′ jumps by iωμ₀K. Without plasma the solution that decays on both sides of the sheet is

F₀(z) = −iωμ₀K exp(−q|z + d|)/(2q).

The plasma currents add a field ΓF₀(0)exp(qz) in z < 0, and the total field in z > 0 is TF₀(0)exp(−κz). The two conditions at z = 0 read 1 + Γ = T and q(1 − Γ) = κT, so that

T = 2q/(q + κ),   Γ = T − 1 = (q − κ)/(q + κ).   (2)

The product TF₀(0)J₁(qr) is (1): the 2q of the transmission factor cancels the 2q of the vacuum field. The factor exp(−qd) belongs to the gap, and the whole effect of the plasma on the surface field is contained in T.

4. At "complex σ"

As a model of the chlorine plasma we take positive and negative ions to be immobile. The electrons, of density n, mass m and charge −e, lose momentum at a constant collision frequency ν. Their equation of motion, m(iω + ν)v = −eE, gives σ = ne²/[m(ν + iω)]. The density n is that of the electrons; charge bound in negative ions carries no current in this model.

Define

n_q = mq²/(μ₀e²),   P = n/n_q,   η = ν/ω.

Then

S = iωμ₀σ/q² = P/(1 − iη),   κ = q√(1 + S).   (3)

For the present windings n_q = 2.82 × 10¹⁷ m⁻³. This is the density scale against which the coil compares the plasma.

5. At "Re κ > 0"

This root is the one whose field decays into the plasma. For positive n and ν, both parts of S = P(1 + iη)/(1 + η²) are positive, so κ lies in the first quadrant. Moreover (Re κ)² = Re(κ²) + (Im κ)² > q², so Re κ > q. Writing T = a exp(iφ), we find from (2) that a < 1 and φ < 0. At fixed coil current the plasma weakens the surface field and makes it lag.

6. At "surface field": the readings

A thin coaxial loop that draws no current lies in the plane z = 0, at the first maximum of J₁, r = 18.4 mm. Its electromotive force is 2πrE_θ. This is divided by the coil current and recorded in amplitude and phase, with and without plasma. The ratio of the two records is T, because K, d, the loop radius and any fixed gain of the receiver cancel.

The following readings were made up for this exercise and are rounded as data are. They stand for three discharges driven at ω/2π = 13.56 MHz, with d = 10 mm.

Run A: a = 0.973, φ = −0.014 rad
Run B: a = 0.882, φ = −0.047 rad
Run C: a = 0.662, φ = −0.113 rad

Each reading has a standard uncertainty ε = 0.002, both in the relative amplitude δa/a and in the phase in radians. All these errors are independent and have zero mean. The task is to find n and ν for each run, with their uncertainties.

7. At the same formula, read backwards

Equation (2) gives κ/q = 2/T − 1, and therefore S = κ²/q² − 1 = 4(1 − T)/T². The reciprocal of S separates the unknowns, since by (3) it is linear in η:

W = 1/S = T²/[4(1 − T)] = (1 − iη)/P.   (4)

Its real and imaginary parts give

n = n_q/Re W,   ν = −ω Im W/Re W.   (5)

Squaring κ has discarded its sign, so the branch has to be checked separately. The condition Re κ > 0 is equivalent to |κ − q| < |κ + q|, that is, to |1 − T| < 1. A reading corresponds to a model plasma with positive n and ν if and only if |1 − T| < 1, Re W > 0 and Im W < 0, and (5) then fixes the pair uniquely. All three readings pass, with these results:

Run A: W = 6.87 − 3.70i, n = 4.11 × 10¹⁶ m⁻³, ν = 4.59 × 10⁷ s⁻¹
Run B: W = 1.40 − 0.642i, n = 2.01 × 10¹⁷ m⁻³, ν = 3.90 × 10⁷ s⁻¹
Run C: W = 0.283 − 0.133i, n = 9.98 × 10¹⁷ m⁻³, ν = 4.02 × 10⁷ s⁻¹

The densities correspond to P = 0.146, 0.712 and 3.53, so runs A and B lie below the scale n_q and run C lies above it.

8. At the inferred values: how the errors carry through

We work to first order in the errors. A faulty reading changes T by the relative amount ξ = δT/T = δa/a + iδφ. Logarithmic differentiation of (4) gives

δW/W = Gξ,   G = (2 − T)/(1 − T) = 2κ/(κ − q).   (6)

Write Gξ = x + iy. Since W/Re W = 1 − iη, the change of Re W relative to itself is Re[(1 − iη)(x + iy)] = x + ηy. Since η = −tan(arg W) and arg W changes by y, the two unknowns shift by

δn/n = −(x + ηy),   δη = −(1 + η²)y.   (7)

The real and imaginary parts of ξ are independent and have the same variance ε². Multiplication by G rotates this distribution and stretches it by |G|, so x and y are uncorrelated, each with standard deviation |G|ε. The standard uncertainties u and the correlation coefficient ρ of the errors in n and ν follow from (7):

u(n)/n = √(1 + η²)|G|ε,   u(ν) = ω(1 + η²)|G|ε,   ρ = η/√(1 + η²).   (8)

The correlation is positive because both shifts contain y with the same sign. For the three runs:

Run A: |G| = 33.9, u(n)/n = 7.7 %, u(ν) = 7.4 × 10⁶ s⁻¹, ρ = 0.47
Run B: |G| = 8.89, u(n)/n = 2.0 %, u(ν) = 1.8 × 10⁶ s⁻¹, ρ = 0.42
Run C: |G| = 3.84, u(n)/n = 0.85 %, u(ν) = 8.0 × 10⁵ s⁻¹, ρ = 0.43

The mean of the three collision frequencies, weighted with 1/u(ν)², is 4.01 × 10⁷ s⁻¹, with a standard uncertainty of 7.3 × 10⁵ s⁻¹. Each run lies within its own standard uncertainty of this mean. The readings are therefore consistent with one collision frequency, while the electron density changes by a factor of 24.

9. At "closely spaced": the cost in precision

Because Re κ > q, we have |κ| > |κ − q| and hence |G| > 2. The value 2 is approached for strong screening, |S| → ∞. For weak screening, κ − q tends to qS/2 and G to 4/S. With |S| = P/√(1 + η²), equation (8) becomes

u(n)/n → 4(1 + η²)ε n_q/n   as n/n_q → 0.

In this limit the relative uncertainty grows as q²/n. The density is read from the small difference 1 − T, while the error of T keeps its size. For the plasma inferred in run A, windings of twice the spacing, with half the wavenumber and the same ε, would lower u(n)/n in (8) from 7.7 % to 2.4 %.

10. At "z = 0" and "q": errors that repetition does not remove

An error in q leaves W unchanged, since W is computed from T alone. It enters (5) through n_q, giving δn/n = 2δq/q and no change in ν. An error in d affects neither unknown.

The position of the loop does matter. Let it lie at z = −h, with 0 < h < d. There the vacuum field is larger than at the surface by exp(qh), and the field of the plasma currents is smaller by exp(−qh). The recorded ratio is then

T_h = 1 + (T − 1)exp(−2qh).

If T_h is mistaken for T, the error to first order in h is ξ = 2qh(1 − T)/T. By (6), Gξ = 2qh(2 − T)/T = 2κh, and (7) gives

δn/n = −2h Re[(1 − iη)κ] = −2h(Re κ + η Im κ).   (9)

The density comes out too low. For an assumed offset h = 0.2 mm the deficit is 4.3 % in run A, 5.3 % in run B and 8.7 % in run C. It is smaller than the random uncertainty in run A and larger in runs B and C. The run with the smallest random error is the one most sensitive to the offset. A known offset is removed by using T = 1 − (1 − T_h)exp(2qh) in (4).

11. At "κ": which length the field decays over

The field amplitude in the plasma falls by a factor exp(−1) over the distance 1/Re κ, which by comment 5 is shorter than 1/q = 10 mm. For comparison, a radially uniform field in the same plasma decays over the skin depth 1/Re √(iωμ₀σ) = 1/(q Re √S).

Run A: decay length 9.48 mm, skin depth 28.8 mm
Run B: decay length 7.90 mm, skin depth 12.7 mm
Run C: decay length 5.00 mm, skin depth 5.73 mm

In run A the decay length is within a tenth of its vacuum value, so it is set mainly by the spacing of the windings. To attribute all of κ² to the plasma is to put 1 + S in place of S in (4). The apparent density is then n_q|1 + S|²/Re(1 + S), which exceeds n_q however thin the plasma is. It would overstate n by factors of 7.7, 2.3 and 1.2 in the three runs.

12. At "K": the absorbed power

Just inside the surface H_r = iκE_θ/(ωμ₀). The mean Poynting flux into the plasma is therefore

p = −½ Re(E_θH_r*) = |E_θ|² Im κ/(2ωμ₀),

where the star denotes the complex conjugate. The imaginary part of κ² gives 2 Re κ Im κ = ωμ₀ Re σ, so p equals the Joule heating integrated over depth, Re σ |E_θ|²/(4 Re κ).

Let E₀ = ωμ₀K|J₁(qr)|exp(−qd)/(2q) be the surface amplitude without plasma, with K real and positive. Then |E_θ| = aE₀ and Im κ = 2q|sin φ|/a, so that

p = qE₀² a|sin φ|/(ωμ₀).   (10)

The power follows from the reading without passing through n and ν. At fixed E₀ its error is δp/p = δa/a + δφ cot φ, which gives u(p)/p = ε/|sin φ|. Unlike n and ν it also depends on the gap, with δp/p = −2qδd. For run B with K = 2000 A/m, the field at the radius of the loop falls from 229 V/m without plasma to 202 V/m with it. The model plasma absorbs 2030 W/m² there, with a relative standard uncertainty of 4.3 % from the reading.